**Transport integrals of a parabolic band, compared with a direct k-space solution**

For $\tau=\tau_0(E/E_0)^r$, the program evaluates the conductivity $\sigma$, thermopower $S$ and Lorenz number $L$ from Fermi integrals; $\eta$ is the chemical potential measured from the band edge into the band, divided by $k_BT$. In the dilute limit $S=\mp(k_B/e)(r+5/2-\eta)$, with the upper sign for electrons, and $L=(k_B/e)^2(r+5/2)$. An independent three-dimensional k-space sum solves the linearized Boltzmann equation with finite-difference derivatives and finds the field that stops the current. The program asserts that its density, $\sigma$, $S$ and $L$ agree with the formulas in four cases covering conduction and valence bands; the largest relative deviation is $1.1\times10^{-6}$. It also asserts the dilute limits with their first corrections, the mean relaxation time, the degenerate limits, and the dilute mean and variance at $r=-2$, where the integrated-by-parts form does not apply. For the model band with $r=-1/2$, the output shows $L$ rising from 2.0006 to 3.2628 $(k_B/e)^2$ between $\eta=-6$ and $\eta=20$. Over the same range the dilute thermopower formula goes from accurate to wrong in sign.

## Numerical verification

```python
"""Transport in a parabolic band with relaxation time tau = tau0*(E/E0)**r.
Result under test, with p = r + 3/2, eta = (chemical potential from the band
edge, positive into the band)/kT, F_j = int_0^inf x^j/(1+exp(x-eta)) dx:
  sigma = e^2 kT_wave^3 tau(kT) p F_{p-1} / (3 pi^2 m), kT_wave = sqrt(2 m kT)
  |S| form: (k/e) [(p+1)F_p/(p F_{p-1}) - eta], minus for electrons, plus for holes
  L = (k/e)^2 {(p+2)F_{p+1}/(p F_{p-1}) - [(p+1)F_p/(p F_{p-1})]^2}
Classical limit: (k/e)(r+5/2-eta) and (k/e)^2 (r+5/2).
The independent road is a k-space sum with a finite-difference Boltzmann equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, gamma

HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e10          # angstrom
K_OVER_E = const.k / const.e                      # volt per kelvin


def half_line(integrand, eta):
    """Integral over x from 0 to infinity, using x = u^2."""
    top = np.sqrt(max(eta, 0.0) + 60.0)
    middle = np.sqrt(max(eta, 1.0))
    value = 0.0
    for a, b in ((0.0, middle), (middle, top)):
        value += quad(integrand, a, b, epsabs=0, epsrel=1e-11, limit=400)[0]
    return value


def fermi(j, eta):
    return half_line(lambda u: 2 * u**(2*j + 1) * expit(eta - u*u), eta)


def reduced_transport(r, eta):
    """Return p*F_{p-1}, thermopower magnitude form (k/e), Lorenz (k/e)^2."""
    p = r + 1.5
    m0, m1, m2 = [(p + n) * fermi(p + n - 1, eta) for n in range(3)]
    return m0, m1/m0 - eta, m2/m0 - (m1/m0)**2


def conductivity(hbar2_over_m, kt, eta, r, hbar_over_tau0, e0):
    """Conductivity in e^2/(hbar*length), any consistent energy and length."""
    wave = np.sqrt(2 * kt / hbar2_over_m)
    tau = (kt / e0)**r / hbar_over_tau0
    return (wave**3 * hbar2_over_m * tau / (3 * np.pi**2)
            * reduced_transport(r, eta)[0])


def density(hbar2_over_m, kt, eta):
    wave = np.sqrt(2 * kt / hbar2_over_m)
    return wave**3 * fermi(0.5, eta) / (2 * np.pi**2)


def boltzmann_sum(band, mass, kt, eta, r, tau0, e0):
    """Atomic units; band = +1 conduction, -1 valence. The particles are
    always electrons of charge -1. Temperature is in energy units (k = 1)."""
    wave = np.sqrt(2 * mass * kt)
    step = 0.1 * wave
    axis = (np.arange(70) + 0.5) * step
    kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij", sparse=True)
    mu = band * eta * kt

    def energy(kxx):
        return band * (kxx**2 + ky**2 + kz**2) / (2 * mass)

    def occupation(en, chem, temp):
        return expit(-(en - chem) / temp)

    en = energy(kx)
    vx = band * kx / mass
    tau = tau0 * (np.abs(en) / e0)**r
    grad_t, grad_mu, dx = kt, 0.7 * kt, 1e-4
    df_dx = (occupation(en, mu + grad_mu*dx, kt + grad_t*dx)
             - occupation(en, mu - grad_mu*dx, kt - grad_t*dx)) / (2*dx)
    dk = 1e-4 * wave
    df_dk = (occupation(energy(kx + dk), mu, kt)
             - occupation(energy(kx - dk), mu, kt)) / (2*dk)
    change_field = tau * df_dk                    # unit field, force = -1
    change_grad = -tau * vx * df_dx
    weight = 2 * 8 * step**3 / (2 * np.pi)**3     # spin, eight octants
    j_field = -weight * np.sum(vx * change_field)
    j_grad = -weight * np.sum(vx * change_grad)
    q_field = weight * np.sum((en - mu) * vx * change_field)
    q_grad = weight * np.sum((en - mu) * vx * change_grad)
    field = -j_grad / j_field                     # open circuit
    seebeck = (field + grad_mu) / grad_t
    kappa = -(q_grad + field * q_field) / grad_t
    filled = occupation(en, mu, kt)
    carriers = weight * np.sum(filled if band > 0 else 1 - filled)
    return j_field, seebeck, kappa / (j_field * kt), carriers


# Model parameters: electron masses and eV
mass, kt, r_model, e0, width0 = 0.5, 0.025, -0.5, 0.1, 0.01
hbar2_over_m = HARTREE * BOHR**2 / mass           # eV angstrom^2

# k-space Boltzmann solution against the Fermi-integral formulas
worst = 0.0
for band, r, eta in ((1, -0.5, -4.0), (1, 0.5, 2.0),
                     (-1, -0.5, -1.0), (-1, 1.5, 1.0)):
    sig, see, lor, car = boltzmann_sum(band, mass, kt/HARTREE, eta, r,
                                       HARTREE/width0, e0/HARTREE)
    _, see_f, lor_f = reduced_transport(r, eta)
    sig_f = conductivity(hbar2_over_m, kt, eta, r, width0, e0)
    car_f = density(hbar2_over_m, kt, eta)
    pairs = ((sig/BOHR, sig_f), (see, -band*see_f),
             (lor, lor_f), (car/BOHR**3, car_f))
    for found, expected in pairs:
        worst = max(worst, abs(found/expected - 1))
# the grid error comes from the non-smooth tau at k = 0
assert worst < 3e-4, worst

# Classical limit, its first correction, and the mean relaxation time
eta_low = -8.0
z_low = np.exp(eta_low)
for r in (-1.0, -0.5, 0.0, 0.5, 1.5):
    p = r + 1.5
    m0, see, lor = reduced_transport(r, eta_low)
    assert abs(see - (r + 2.5 - eta_low)) < 1e-3
    assert abs(lor - (r + 2.5)) < 1e-3
    slope_s = (see + eta_low - (p + 1)) / z_low
    slope_l = (lor - (p + 1)) / z_low
    assert abs(slope_s - (p + 1) * 2**(-p - 1)) < 2e-3
    assert abs(slope_l - (p + 1) * (2 - p) * 2**(-p - 2)) < 2e-3
    sig = conductivity(hbar2_over_m, kt, eta_low, r, width0, e0)
    mean_tau = sig / (density(hbar2_over_m, kt, eta_low) * hbar2_over_m)
    tau_kt = (kt/e0)**r / width0
    assert abs(mean_tau / (tau_kt*gamma(r+2.5)/gamma(2.5)) - 1) < 1e-3

# For -5/2 < r <= -3/2 the moments before integration by parts still converge
r_steep, eta_steep = -2.0, -10.0
raw = []
for n in range(3):
    power = r_steep + 1.5 + n
    raw.append(half_line(lambda u: 2 * u**(2*power + 1)
                         * expit(eta_steep - u*u) * expit(u*u - eta_steep),
                         eta_steep))
mean_steep = raw[1] / raw[0]
var_steep = raw[2] / raw[0] - mean_steep**2
assert abs(mean_steep - (r_steep + 2.5)) < 1e-4
assert abs(var_steep - (r_steep + 2.5)) < 1e-4

# Degenerate limit
for r in (-0.5, 0.0, 0.5, 1.5):
    _, see, lor = reduced_transport(r, 100.0)
    assert abs(see * 100.0 / (np.pi**2/3 * (r + 1.5)) - 1) < 2e-3
    assert abs(lor / (np.pi**2/3) - 1) < 2e-3

print(f"effective mass = {mass} electron masses; r = {r_model}")
print(f"kT = {kt} eV; temperature = {kt/K_OVER_E:.1f} K")
print(f"E0 = {e0} eV; hbar/tau0 = {width0} eV")
print(f"hbar^2/m = {hbar2_over_m:.4f} eV angstrom^2")
print(f"thermal wave number = {np.sqrt(2*kt/hbar2_over_m):.5f} 1/angstrom")
print(f"hbar/tau at E = kT: {width0*(kt/e0)**(-r_model):.4f} eV")
print(f"largest relative deviation, k-space sum: {worst:.1e}")
print("Electron band; n in 1/angstrom^3, sigma in e^2/(hbar angstrom),")
print("S in k/e, L in (k/e)^2; S_cl = -(r+5/2-eta)")
print("  eta      n          sigma        S        S_cl     L")
for eta in (-6.0, -4.0, -2.0, 0.0, 2.0, 5.0, 20.0):
    _, see, lor = reduced_transport(r_model, eta)
    sig = conductivity(hbar2_over_m, kt, eta, r_model, width0, e0)
    num = density(hbar2_over_m, kt, eta)
    print(f"{eta:5.1f}  {num:.4e}  {sig:.4e}  {-see:8.4f}"
          f"  {-(r_model+2.5-eta):8.4f}  {lor:.4f}")

eta = -4.0
p = r_model + 1.5
z = np.exp(eta)
m0, see, lor = reduced_transport(r_model, eta)
sig = conductivity(hbar2_over_m, kt, eta, r_model, width0, e0)
sig_si = sig * const.e**2 / const.hbar * 1e10
print(f"At eta = {eta}: exp(eta) = {z:.6f}")
for j in (p - 1, p, p + 1):
    print(f"  F_{j:.0f} = {fermi(j, eta):.6f}")
print(f"  p*F_(p-1) = {m0:.6f}")
print(f"  S = {-see:.5f} k/e = {-see*K_OVER_E*1e6:.2f} microvolt/K")
print(f"  L = {lor:.5f} (k/e)^2 = {lor*K_OVER_E**2:.4e} V^2/K^2")
print(f"  sigma = {sig:.4e} e^2/(hbar angstrom) = {sig_si:.2f} S/m")
s_first = -((p + 1)*(1 + z*2**(-p-1)) - eta)
l_first = (p + 1)*(1 + (2-p)*z*2**(-p-2))
print(f"  with first correction: S = {s_first:.5f} k/e,"
      f" L = {l_first:.5f} (k/e)^2")
print(f"k/e = {K_OVER_E*1e6:.4f} microvolt/K")
print(f"degenerate L limit = {np.pi**2/3:.4f} (k/e)^2")
print(f"degenerate S at eta = 20: {-np.pi**2/3*p/20:.4f} k/e")
print("L in (k/e)^2 for several r:")
print("   r     r+5/2   eta=-8   eta=0    eta=100")
for r in (-0.5, 0.0, 0.5, 1.5):
    values = [reduced_transport(r, x)[2] for x in (-8.0, 0.0, 100.0)]
    print(f"{r:5.1f}  {r+2.5:6.2f}  " + "  ".join(f"{v:.4f}" for v in values))
print(f"r = -2, eta = -10: mean x = {mean_steep:.5f},"
      f" variance = {var_steep:.5f}")
print("every check passed")
```

Running it gives:

```
effective mass = 0.5 electron masses; r = -0.5
kT = 0.025 eV; temperature = 290.1 K
E0 = 0.1 eV; hbar/tau0 = 0.01 eV
hbar^2/m = 15.2399 eV angstrom^2
thermal wave number = 0.05728 1/angstrom
hbar/tau at E = kT: 0.0050 eV
largest relative deviation, k-space sum: 1.1e-06
Electron band; n in 1/angstrom^3, sigma in e^2/(hbar angstrom),
S in k/e, L in (k/e)^2; S_cl = -(r+5/2-eta)
  eta      n          sigma        S        S_cl     L
 -6.0  2.0895e-08  4.7893e-05   -8.0012   -8.0000  2.0006
 -4.0  1.5354e-07  3.5111e-04   -6.0091   -6.0000  2.0045
 -2.0  1.0909e-06  2.4554e-03   -4.0644   -4.0000  2.0317
  0.0  6.4557e-06  1.3409e-02   -2.3731   -2.0000  2.1721
  2.0  2.3824e-05  4.1146e-02   -1.3042   -0.0000  2.4996
  5.0  7.4620e-05  9.6856e-02   -0.6477    3.0000  2.9344
 20.0  5.6944e-04  3.8690e-01   -0.1645   18.0000  3.2628
At eta = -4.0: exp(eta) = 0.018316
  F_0 = 0.018150
  F_1 = 0.018232
  F_2 = 0.036548
  p*F_(p-1) = 0.018150
  S = -6.00909 k/e = -517.82 microvolt/K
  L = 2.00454 (k/e)^2 = 1.4885e-08 V^2/K^2
  sigma = 3.5111e-04 e^2/(hbar angstrom) = 854.66 S/m
  with first correction: S = -6.00916 k/e, L = 2.00458 (k/e)^2
k/e = 86.1733 microvolt/K
degenerate L limit = 3.2899 (k/e)^2
degenerate S at eta = 20: -0.1645 k/e
L in (k/e)^2 for several r:
   r     r+5/2   eta=-8   eta=0    eta=100
 -0.5    2.00  2.0001  2.1721  3.2888
  0.0    2.50  2.5000  2.5788  3.2887
  0.5    3.00  3.0000  3.0037  3.2890
  1.5    4.00  4.0000  3.9103  3.2905
r = -2, eta = -10: mean x = 0.50002, variance = 0.50002
every check passed
```
